# Charge Gap of a Half-Filled Two-Donor Hubbard Model

## Problem

Two identical donors, $i=1,2$, each contribute one orbital. An electron hops between them with real amplitude $t>0$, and two electrons on the same donor repel with energy $U>0$:

$$H=-t\sum_{\sigma=\uparrow,\downarrow}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow}.$$

Let $E(N)$ be the lowest energy with $N$ electrons. Half filling is $N=2$, and the charge gap is

$$\Delta=[E(3)-E(2)]-[E(2)-E(1)]=E(3)+E(1)-2E(2).$$

(a) Diagonalize $H$ for $N=1,2,3$ and verify that $\Delta=\sqrt{U^2+16t^2}-2t$.

(b) Show that $\Delta\to U$ as the donors separate, and state what this requires. Is the approach monotonic?

(c) Find the double occupancy of the two-electron ground state, its distance from the triplet, and the lowest ionic excitation at fixed $N=2$.

(d) Add the repulsion between electrons on different donors, together with the attraction of the donor cores. Does the limit survive?

(e) Evaluate the gap for a pair 8 nm apart with binding energy 45 meV, $U=43$ meV and relative permittivity 11.7. Judge which neglected effects matter.

## Solution

### (a) Three small diagonalizations

The common site energy has been set to zero. A site energy $\varepsilon$ would add $\varepsilon N$ to $E(N)$, and hence $(3+1-4)\varepsilon=0$ to the gap.

**One electron.** For either spin, the states on donors 1 and 2 give

$$\begin{pmatrix}0&-t\\-t&0\end{pmatrix},\qquad E=\mp t,\qquad E(1)=-t.$$

**Three electrons.** One donor is doubly occupied. With two up spins and one down spin, take

$$|a\rangle=c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle,\qquad |b\rangle=c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}c^\dagger_{1\uparrow}|0\rangle .$$

Both have repulsion $U$. The up electrons cannot hop, since both up orbitals are full. The operator $c^\dagger_{2\downarrow}c_{1\downarrow}$ replaces $c^\dagger_{1\downarrow}$ by $c^\dagger_{2\downarrow}$ in place:

$$c^\dagger_{2\downarrow}c_{1\downarrow}|a\rangle=c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}c^\dagger_{2\uparrow}|0\rangle=-|b\rangle .$$

The minus sign arises because reversing the order of three anticommuting operators is an odd permutation. With the prefactor $-t$, the matrix element is $+t$:

$$\begin{pmatrix}U&t\\t&U\end{pmatrix},\qquad E=U\mp t,\qquad E(3)=U-t.$$

The opposite spin choice gives the same levels.

**Two electrons.** If both spins are parallel, each donor holds one electron, hopping is blocked by the Pauli principle, and the energy is zero. For one up and one down electron, write the up operator first:

$$|A\rangle=c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle,\quad |B\rangle=c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}|0\rangle,\quad |D_i\rangle=c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}|0\rangle .$$

Hopping now changes a site label without changing the operator order, so no extra signs occur. From $|A\rangle$, moving the up electron gives $|D_2\rangle$ and moving the down electron gives $|D_1\rangle$. From $|B\rangle$ the same two states are reached. Therefore

$$H|A\rangle=H|B\rangle=-t(|D_1\rangle+|D_2\rangle),$$

$$H|D_i\rangle=U|D_i\rangle-t(|A\rangle+|B\rangle).$$

Form the normalized combinations

$$|s\rangle=\frac{|A\rangle+|B\rangle}{\sqrt2},\quad |\tau\rangle=\frac{|A\rangle-|B\rangle}{\sqrt2},\quad |d_\pm\rangle=\frac{|D_1\rangle\pm|D_2\rangle}{\sqrt2}.$$

Then $H|\tau\rangle=0$. This is the third triplet component, degenerate with the two parallel-spin states. The hopping terms cancel in the odd ionic state, so $H|d_-\rangle=U|d_-\rangle$. For the other two states,

$$H|s\rangle=-\frac{2t}{\sqrt2}(|D_1\rangle+|D_2\rangle)=-2t|d_+\rangle,\qquad H|d_+\rangle=U|d_+\rangle-2t|s\rangle .$$

The factor 2 comes from two hopping paths adding in phase. The eigenvalues of this block satisfy

$$\lambda(\lambda-U)-4t^2=0,\qquad \lambda_\pm=\frac{U\pm\sqrt{U^2+16t^2}}2 .$$

The root $\lambda_-$ is negative and lies below all the other levels, so $E(2)=\lambda_-$. Combining the sectors,

$$\Delta=(U-t)+(-t)-\left(U-\sqrt{U^2+16t^2}\right)=\sqrt{U^2+16t^2}-2t .$$

### (b) The limit and the path towards it

Since $U\le\sqrt{U^2+16t^2}\le U+4t$, subtracting $U+2t$ gives

$$-2t\le\Delta-U\le2t .$$

Thus $\Delta\to U$ whenever $t\to0$ at fixed $U$. Separation produces this limit because the overlap of the localized orbitals vanishes. The limiting value is also the gap of one isolated donor: its energies for zero, one and two electrons are $0,0,U$, so $E(2)+E(0)-2E(1)=U$.

For $t\ll U$, expanding the square root gives

$$\Delta=U-2t+\frac{8t^2}{U}+O(t^4/U^3).$$

The linear term has a direct meaning. The added electron and the hole left by removal each gain energy $t$ by spreading over both donors. The quadratic term is the cost of losing the two-electron ground state's own energy gain.

The approach is not monotonic over all $t$. The derivatives are

$$\frac{d\Delta}{dt}=\frac{16t}{\sqrt{U^2+16t^2}}-2,\qquad \frac{d^2\Delta}{dt^2}=\frac{16U^2}{(U^2+16t^2)^{3/2}}>0 .$$

The first vanishes when $64t^2=U^2+16t^2$, or $t=U/\sqrt{48}$. There the square root equals $8t$, so

$$\Delta_{\min}=6t=\frac{\sqrt3}{2}U\approx0.866\,U .$$

The gap equals $U$ when $U^2+16t^2=(U+2t)^2$, that is, when $12t^2=4Ut$. The solutions are $t=0$ and $t=U/3$. By convexity, $\Delta<U$ between them. As $t$ falls from a large value, the gap therefore drops below $U$, passes its minimum, and rises to $U$ from below.

At $U=0$ the gap is $2t$, the spacing of the bonding and antibonding levels. A nonzero gap in a two-site system is therefore not evidence of an insulating solid.

### (c) The two-electron state

The derivative of the ground-state energy with respect to $U$ is the expectation value of the operator multiplying $U$. The total double occupancy is therefore

$$D=\left\langle\sum_i n_{i\uparrow}n_{i\downarrow}\right\rangle=\frac{\partial E(2)}{\partial U}=\frac12\left(1-\frac{U}{\sqrt{U^2+16t^2}}\right).$$

It vanishes for $t\to0$, where each donor holds one electron, and tends to $1/2$ for $t\gg U$, where the electrons are uncorrelated. The triplet lies at zero energy, so its distance from the singlet ground state is

$$J=-E(2)=\frac{\sqrt{U^2+16t^2}-U}{2}\simeq\frac{4t^2}{U}\quad(t\ll U).$$

The lowest ionic excitation at $N=2$ leads to $|d_-\rangle$ and costs $U+J$. The charge gap can be written $\Delta=U+2J-2t$, so the two energies differ at finite $t$. One compares different electron numbers, while the other rearranges a fixed number.

### (d) Repulsion between the donors

Let $V$ be the intersite Coulomb energy. Including the unit positive cores, the extra term is $V(n_1-1)(n_2-1)$, with $n_i=n_{i\uparrow}+n_{i\downarrow}$. For $N=1$ and $N=3$ one donor is always neutral, so the term is zero. For $N=2$ it is zero in the covalent states and $-V$ in the ionic states, where opposite charges attract. Hence $U$ is replaced by $U-V$ in $E(2)$ alone:

$$\Delta=U-2t-\left[(U-V)-\sqrt{(U-V)^2+16t^2}\right]$$

$$\phantom{\Delta}=V-2t+\sqrt{(U-V)^2+16t^2}.$$

For $0\le V<U$, setting $t=0$ gives $V+(U-V)=U$, so the limit survives. At small $t$ the gap is $U-2t+8t^2/(U-V)$, and $V$ enters at second order in $t$. Minimizing over $t$ at fixed $V$ gives $V+\frac{\sqrt3}{2}(U-V)$, which is not below $\frac{\sqrt3}{2}U$.

### (e) A pair 8 nm apart

The inputs are round values in the rough regime of shallow donors in silicon. They do not describe a particular dopant. For a hydrogenic donor with binding energy $E_b$,

$$a=\frac{e^2}{8\pi\varepsilon_0\varepsilon_rE_b}=1.367\ \text{nm},\qquad m^*=\frac{\hbar^2}{2E_ba^2}=0.453\,m_e .$$

By part (a), $2t$ is the splitting of the two one-electron levels. Solving numerically for one electron of mass $m^*$ in the field of two screened unit charges gives $t=1.0832$ meV at 8 nm. An independent Gaussian-basis calculation gives 1.0816 meV. Then

$$\sqrt{43^2+16(1.0832)^2}=\sqrt{1849+18.77}=43.218\ \text{meV},$$

$$\Delta=43.218-2.166=41.05\ \text{meV}=6.58\times10^{-21}\ \text{J}.$$

Direct diagonalization in the full 16-state space gives the same gap. The other results are $J=0.109$ meV, $D=0.0025$ and $U+J=43.11$ meV. With $U$ held fixed, distance changes the result as follows:

| $R$ (nm) | $t$ (meV) | $\Delta$ (meV) |
|---:|---:|---:|
| 3 | 16.99 | 46.4 |
| 4 | 9.96 | 38.7 |
| 5 | 5.83 | 37.3 |
| 6 | 3.39 | 38.3 |
| 8 | 1.08 | 41.1 |
| 12 | 0.091 | 42.8 |
| 16 | 0.0065 | 43.0 |

The dip occurs where $t$ passes $U/\sqrt{48}=6.2$ meV. Between 12 and 16 nm the computed hopping follows $Re^{-R/a}$ within 3%, so the model gap reaches the isolated-donor limit quickly. In a real pair the approach is slower, because the added electron is weakly bound and its orbital reaches further, as discussed below.

**Intersite repulsion.** At 8 nm, $V=15.4$ meV, yet the gap rises by just 0.12 meV, to 41.17 meV. The ionic excitation is much more sensitive: replacing $U$ by $U-V$ lowers it from 43.1 to about 27.8 meV. The gap is also more sensitive at short distance. Scaling $V$ as $1/R$ gives 24.6 meV at 5 nm, and the formula of part (d) then gives 42.7 meV instead of 37.3 meV. The short-distance rows of the table therefore describe the model without $V$. With $V$ included, the dip moves out to about 6 nm and is shallower, with a minimum gap of about 40 meV.

**Stray charge.** An elementary charge on the pair's axis, 30 nm from the nearer donor, shifts the site energies apart by $\delta=0.864$ meV. For one electron, and likewise for three, the gain $t$ becomes $\sqrt{t^2+\delta^2/4}=1.166$ meV. The two increases of 0.083 meV account for nearly all of the computed gap change, $-0.166$ meV. This holds for fixed orbitals only. The charge's potential at that distance, 4.1 meV, exceeds the 2 meV binding of the added electron, its field distorts that electron's wide orbital, and an ionized donor there would capture the added electron.

**The second electron's orbital.** Its binding to a single neutral donor is $E_b-U=2$ meV. The corresponding decay length, $\hbar/\sqrt{2m^*(E_b-U)}=6.5$ nm, is comparable with the separation, so one fixed orbital is a poor description of the three-electron state. The hopping of the added electron also falls off more slowly with distance than $t$, so the gap approaches $U$ more slowly than the fixed-orbital model suggests. At still larger separation, the polarization of a neutral donor by its charged neighbour, an energy falling as $1/R^4$, outlasts any exponentially small hopping. Already at 8 nm the mean of the two one-electron levels is shifted down by 0.12 meV, which lowers the gap by about as much as $V$ raises it. As a trial case, suppose hopping doubles whenever an opposite-spin electron is present on the pair. Then $E(1)$ keeps $t$, while $E(2)$ and $E(3)$ contain $2t$:

$$\Delta=\sqrt{U^2+64t^2}-3t=40.61\ \text{meV}.$$

The change is $-0.44$ meV. This measures sensitivity only, and at 8 nm it overstates the effect. Full configuration interaction for one, two and three electrons on the hydrogenic pair gives $\Delta-U\approx-2.03$ meV, with a basis uncertainty of about 0.01 meV, against $-1.95$ meV in the model. The fixed orbital fails more visibly at larger distance: about $-0.5$ against $-0.18$ meV at 12 nm, and about $-0.17$ against $-0.01$ meV at 16 nm.

**Anisotropic mass.** Silicon has rough electron masses of $0.19\,m_e$ and $0.92\,m_e$ across and along the axis of each conduction valley, respectively. At fixed binding energy, the decay lengths $L=\hbar/\sqrt{2mE_b}$ are 2.11 and 0.96 nm. Multiplying $t$ by the crude tail factor $e^{R/a-R/L}$ gives 8.5 meV for the light mass and 0.09 meV for the heavy one. The gaps are 37.8 and 42.8 meV. The factor leaves out changes in the normalization and prefactor of the wave function and overestimates the light-mass hopping, so these hoppings are order-of-magnitude values. Solving the anisotropic two-centre problem at the same binding energy gives about 3.4 to 4.7 meV for the light direction and 0.1 to 0.3 meV for the heavy one, depending on how the binding is fitted. These are single-valley extremes: the donor ground state mixes six valleys, so no direction sees only the heavy mass. Averaging the envelope hopping over the six valleys, without interference, gives roughly 2.3 to 3.2 meV along [100] and 0.9 to 1.6 meV along [111], so the direction of the pair shifts the gap by 1 to 2 meV. These gaps omit $V$, which matters more when hopping is large: with $V=15.4$ meV, a hopping of 8.5 meV gives a gap of 42.2 meV instead of 37.8 meV. Interference between silicon's conduction valleys can also suppress hopping, which moves the gap towards $U$ when $t$ is already below $U/\sqrt{48}$, or below $(U-V)/\sqrt{48}$ with $V$ included.

**Temperature.** At 4.2 K, $kT=0.36$ meV. With the chemical potential at $U/2$, the model's probability of $N\ne2$ is about $3\times10^{-25}$. The spin state is not frozen, however, because $kT>J$ and the triplet is thermally populated. At 77 K, $kT=6.6$ meV already exceeds the 2 meV binding of the second electron. The model then gives a 7% probability of $N\ne2$, rising to 47% at 300 K, but it omits the conduction band, so these values do not predict ionization.

**Implanted donors.** The model assumes that annealing has placed both donors on electrically active lattice sites. Implantation leaves their positions uncertain, often by nanometres. Moving the pair from 6 to 12 nm changes the model gap from 38.3 to 42.8 meV at fixed $U$. A whole layer with density $1/R^3$ at $R=8$ nm would contain $1.95\times10^{18}$ donors per cm$^3$. This is within a factor of a few of the rough density at which shallow-donor-doped silicon becomes metallic. In such a layer, coupling to further donors and random spacing cannot be ignored, and the two-site gap should not be used as a transport activation energy.

## Computed results

```
Donor binding energy (input): 45.0 meV
On-site repulsion U (input): 43.0 meV
Relative permittivity (input): 11.7
Donor separation (input): 8.0 nm
Temperature (input): 4.2 K
Hydrogenic donor radius: 1.367 nm
Implied isotropic mass: 0.453 electron masses
Density 1/R^3 at this separation: 1.95e+18 cm^-3
Hopping t: 1.0832 meV
Hopping t, Gaussian-basis check: 1.0816 meV
Ratio U/t: 39.70
E(1): -1.0832 meV
E(2): -0.1089 meV
E(3): 41.9168 meV
Charge gap, diagonalization: 41.0513 meV
Charge gap, formula: 41.0513 meV
Charge gap: 6.5771e-21 J
Small-t estimate U-2t+8t^2/U: 41.0518 meV
Singlet-triplet splitting J: 0.1089 meV
Lowest ionic excitation at N=2: 43.1089 meV
Total double occupancy: 0.00252
Minimum gap over all t: 37.239 meV
Hopping at minimum gap: 6.207 meV
Hopping where gap returns to U: 14.333 meV
R = 3 nm: t = 16.9891 meV, gap = 46.440 meV
R = 4 nm: t = 9.9561 meV, gap = 38.697 meV
R = 5 nm: t = 5.8318 meV, gap = 37.256 meV
R = 6 nm: t = 3.3855 meV, gap = 38.311 meV
R = 8 nm: t = 1.0832 meV, gap = 41.051 meV
R = 12 nm: t = 0.0906 meV, gap = 42.820 meV
R = 16 nm: t = 0.0065 meV, gap = 42.987 meV
Intersite repulsion V: 15.384 meV
Gap with V: 41.1714 meV, change 0.1201 meV
Stray charge distance (input): 30.0 nm
Detuning by stray charge: 0.864 meV
Gap with detuning: 40.8856 meV, change -0.1657 meV
Binding of second electron on a donor: 2.0 meV
Decay length of second electron: 6.49 nm
Gap with doubled occupied-site hopping: 40.6148 meV, change -0.4365 meV
Light mass 0.19 m_e: decay length 2.111 nm, t factor 7.849, t = 8.502 meV, gap = 37.819 meV
Heavy mass 0.92 m_e: decay length 0.959 nm, t factor 0.083, t = 0.090 meV, gap = 42.822 meV
T = 4.2 K: kT = 0.362 meV, probability N not 2 = 2.92e-25
T = 77.0 K: kT = 6.635 meV, probability N not 2 = 7.38e-02
T = 300.0 K: kT = 25.852 meV, probability N not 2 = 4.69e-01
```
